**Hopping activation energy at nearly complete compensation**

The result is $\varepsilon_3=C\gamma$ with $\gamma=(1+K)^{2/3}(1-K)^{-1/3}e^2N_D^{1/3}/\kappa$ for $K\to1$, where $N_D$ is the donor density, $K$ the acceptor-to-donor ratio, $\kappa$ the dielectric constant and $e^2$ stands for $e^2/4\pi\varepsilon_0$. The program asserts that the unscreened fluctuation formula agrees with sampled charges, and that the screening solution agrees with a direct constrained energy minimum. It also asserts the bound on the effect of short-range disorder, the donor capacity in every cell, and agreement within 25 percent between a resistor network's activation energy and the percolation level. In random samples at $1-K=0.09$, $0.03$ and $0.01$, the mean potential energy gives an exponent of magnitude 0.306 once a constant shift is removed; the program requires it to lie within 0.12 of $1/3$. Without that removal the local exponents are 0.521 and 0.434, so the asymptotic law is approached slowly. For charge smeared over cells, the percolation level gives $C\approx1.11$ with a statistical error of 0.05. For point donors, close pairs contribute energies of the same order as $\gamma$, so their coefficient may differ and is not determined here. For the GaAs example at $K=0.97$ the leading law with the cell-model $C$ gives 7.9 meV, while the pass level of the cell model itself is 4.3 meV; neither is an established value for real GaAs.

## Verification by program

```python
"""
Result under test: hopping activation energy at nearly complete compensation,
    eps3 = C * gamma,  gamma = (1+K)^(2/3) (1-K)^(-1/3) e^2 N_D^(1/3) / kappa.
N_D: donor density; K: acceptor/donor ratio; x = 1-K; kappa: dielectric constant;
e^2 means e^2/(4 pi eps0). V is the electron potential energy above the Fermi
level. Electrons have density >= 0 and sit only where V = 0.
Cell model: cubic cells of side a = N_D^(-1/3), energies in e^2/(kappa a), random
numbers of donors and acceptors per cell, periodic box with exact neutrality.
"""
import numpy as np
from scipy import constants as sc
from scipy.ndimage import label
from scipy.optimize import nnls
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

FOUR_PI = 4 * np.pi


def split(field):
    m = field.shape[0] // 2
    return field.reshape(m, 2, m, 2, m, 2).transpose(1, 3, 5, 0, 2, 4).copy()


def join(blocks):
    n = 2 * blocks.shape[3]
    return blocks.transpose(3, 0, 4, 1, 5, 2).reshape(n, n, n).copy()


def solve_screening(charge, start=None, omega=1.85, tol=1e-4):
    """Projected over-relaxation for V >= 0, electron density >= 0."""
    source = split(FOUR_PI * charge)
    v = np.zeros_like(source) if start is None else split(start)
    order = sorted(np.ndindex(2, 2, 2), key=lambda s: sum(s) % 2)
    for sweep in range(3000):
        check = sweep % 10 == 9
        if check:
            before = v.copy()
        for a, b, c in order:
            p, q, r = v[1 - a, b, c], v[a, 1 - b, c], v[a, b, 1 - c]
            total = p + q
            total += r
            total += np.roll(p, 1 - 2 * a, axis=0)
            total += np.roll(q, 1 - 2 * b, axis=1)
            total += np.roll(r, 1 - 2 * c, axis=2)
            total -= source[a, b, c]
            total *= omega / 6
            total += (1 - omega) * v[a, b, c]
            np.maximum(total, 0, out=v[a, b, c])
        if check and np.abs(v - before).max() < tol:
            return join(v)
    raise RuntimeError("screening solver did not converge")


def electron_density(charge, v):
    lap = -6 * v
    for axis in range(3):
        lap = lap + np.roll(v, 1, axis) + np.roll(v, -1, axis)
    return charge - lap / FOUR_PI


def random_sites(rng, n):
    return rng.integers(n**3, size=n**3), rng.integers(n**3, size=n**3)


def impurity_charge(sites, n, x):
    donors = np.bincount(sites[0], minlength=n**3)
    kept = sites[1][: round((1 - x) * n**3)]
    acceptors = np.bincount(kept, minlength=n**3)
    return (donors - acceptors).reshape(n, n, n).astype(float), donors.reshape(n, n, n)


def percolation_level(v, axes=(0, 1, 2)):
    """Lowest level whose region V <= level spans most of the given axes."""
    low, high = 0.0, v.max()
    for _ in range(13):
        mid = (low + high) / 2
        clusters, _count = label(v <= mid)
        spans = 0
        for axis in axes:
            first = clusters.take(0, axis=axis)
            last = clusters.take(-1, axis=axis)
            spans += np.intersect1d(first, last).max(initial=0) > 0
        if 2 * spans > len(axes):
            high = mid
        else:
            low = mid
    return high


def gamma_cell(x):
    return (2 - x) ** (2 / 3) * x ** (-1 / 3)


rng = np.random.default_rng(20)

# Unscreened potential of random charges in a shell, from explicit sums
density, inner, outer = 2.0, 1.0, 6.0
number = round(density * (2 * outer) ** 3)
sums = []
for _ in range(1500):
    points = rng.uniform(-outer, outer, (3, number))
    radius = np.sqrt((points**2).sum(axis=0))
    sign = rng.choice([-1.0, 1.0], number)
    inside = (radius > inner) & (radius < outer)
    sums.append((sign[inside] / radius[inside]).sum())
rms_sampled = np.sqrt(np.mean(np.square(sums)))
rms_formula = np.sqrt(FOUR_PI * density * (outer - inner))
assert abs(rms_sampled / rms_formula - 1) < 0.08  # sampling error about 2 percent

# Direct minimisation of the Coulomb energy against the obstacle solution
n = 6
charge, _ = impurity_charge(random_sites(rng, n), n, 0.3)
one = np.eye(n)
ring = 2 * one - np.roll(one, 1, axis=0) - np.roll(one, -1, axis=0)
laplace = (np.kron(np.kron(ring, one), one) + np.kron(np.kron(one, ring), one)
           + np.kron(np.kron(one, one), ring))
eigenvalue, vector = np.linalg.eigh(laplace)
nonzero = eigenvalue > 1e-9
inverse = np.where(nonzero, 1 / np.where(nonzero, eigenvalue, 1), 0)
root = np.where(nonzero, np.sqrt(inverse), 1e3)  # large weight enforces neutrality
matrix = (vector * root) @ vector.T
electrons = nnls(matrix, matrix @ charge.ravel(), maxiter=20000)[0]
energy = -FOUR_PI * (vector * inverse) @ (vector.T @ (charge.ravel() - electrons))
v_direct = energy - energy.min()
v_obstacle = solve_screening(charge, tol=1e-7).ravel()
direct_error = np.abs(v_direct - v_obstacle).max()
assert v_direct.max() > 0.1 and direct_error < 5e-3

# Removing short-range disorder changes the screening part by a bounded amount
n = 16
charge, _ = impurity_charge(random_sites(rng, n), n, 0.05)
coarse = charge.reshape(8, 2, 8, 2, 8, 2).mean(axis=(1, 3, 5))
coarse = coarse.repeat(2, 0).repeat(2, 1).repeat(2, 2)
k = 2 - 2 * np.cos(2 * np.pi * np.arange(n) / n)
k2 = k[:, None, None] + k[None, :, None] + k[None, None, :]
k2[0, 0, 0] = 1.0
free, response = [], []
for q in (charge, coarse):
    transform = np.fft.fftn(q - q.mean())
    free.append(np.fft.ifftn(-FOUR_PI * transform / k2).real)
    response.append(solve_screening(q, tol=1e-6) - free[-1])
free_change = np.abs(free[0] - free[1]).max()
response_change = np.abs(response[0] - response[1]).max()
assert response_change <= free_change + 5e-3

# Activation energy of a resistor network against the percolation level
charge, _ = impurity_charge(random_sites(rng, n), n, 0.02)
v = solve_screening(charge)
pass_level = percolation_level(v, axes=(0,))
barrier = np.minimum(v / pass_level, 1.7)  # higher cells carry negligible current
index = np.arange(n**3).reshape(n, n, n)
pairs = [(index[:-1], index[1:]), (index[:, :-1], index[:, 1:]),
         (index[:, :, :-1], index[:, :, 1:])]
left = np.concatenate([p[0].ravel() for p in pairs])
right = np.concatenate([p[1].ravel() for p in pairs])
flat = barrier.ravel()
log_conductance = []
betas = (10.0, 14.0)
for beta in betas:
    bond = np.exp(-beta * np.maximum(flat[left], flat[right]))
    contact = np.exp(-beta * flat)
    source_side, drain_side = index[0].ravel(), index[-1].ravel()
    diagonal = np.bincount(left, bond, n**3) + np.bincount(right, bond, n**3)
    diagonal[source_side] += contact[source_side]
    diagonal[drain_side] += contact[drain_side]
    rows = np.concatenate([left, right, index.ravel()])
    cols = np.concatenate([right, left, index.ravel()])
    values = np.concatenate([-bond, -bond, diagonal])
    injected = np.zeros(n**3)
    injected[source_side] = contact[source_side]
    voltage = spsolve(coo_matrix((values, (rows, cols))).tocsc(), injected)
    power = (bond * (voltage[left] - voltage[right]) ** 2).sum()
    power += (contact[source_side] * (1 - voltage[source_side]) ** 2).sum()
    power += (contact[drain_side] * voltage[drain_side] ** 2).sum()
    log_conductance.append(np.log(power))
network_ratio = -(log_conductance[1] - log_conductance[0]) / (betas[1] - betas[0])
assert abs(network_ratio - 1) < 0.25  # finite temperature and finite sample

# Large random samples at three compensations
n, samples = 64, 4
x_values = np.array([0.09, 0.03, 0.01])
mean_v = np.zeros((samples, 3))
pass_v = np.zeros((samples, 3))
occupied = np.zeros((samples, 3))
for s in range(samples):
    sites = random_sites(rng, n)
    v = None
    for j, x in enumerate(x_values):
        charge, donors = impurity_charge(sites, n, x)
        v = solve_screening(charge, v)
        nu = electron_density(charge, v)
        assert nu.min() > -2e-3 and np.abs(nu[v > 0]).max() < 2e-3
        assert (nu - donors).max() < 2e-3
        assert abs(nu.mean() - x) < 1e-5
        mean_v[s, j] = v.mean()
        pass_v[s, j] = percolation_level(v)
        occupied[s, j] = (v == 0).mean()
mean_level, pass_level_x = mean_v.mean(axis=0), pass_v.mean(axis=0)
scaled = mean_level / (2 - x_values) ** (2 / 3)
exponent = np.log((scaled[2] - scaled[1]) / (scaled[1] - scaled[0])) / np.log(3)
local = np.log(scaled[1:] / scaled[:-1]) / np.log(3)
# tolerance: sampling scatter and higher-order cell corrections; 1/6 stays excluded
assert abs(exponent - 1 / 3) < 0.12, (exponent, mean_level)
assert np.all(np.diff(pass_level_x) > 0) and np.all(pass_level_x > 0)
assert np.all(pass_level_x < mean_level)
gammas = gamma_cell(x_values)
c_mean, shift_mean = np.polyfit(gammas, mean_level, 1)
c_pass, shift_pass = np.polyfit(gammas, pass_level_x, 1)
c_each = [np.polyfit(gammas, row, 1)[0] for row in pass_v]
c_error = np.std(c_each, ddof=1) / np.sqrt(samples)

# GaAs example, rough typical material parameters
mass, kappa, donors_cm3, K, temperature, frozen_at = 0.067, 12.9, 2e15, 0.97, 3.0, 900.0
x = 1 - K
spacing = (donors_cm3 * 1e6) ** (-1 / 3) * 1e9
coulomb = sc.e / (FOUR_PI * sc.epsilon_0 * kappa) * 1e12  # meV nm
bohr = sc.physical_constants["Bohr radius"][0] * 1e9 * kappa / mass
rydberg = coulomb / (2 * bohr)
unit = coulomb / spacing
k_mev = sc.k / sc.e * 1e3
screening = (1 + K) ** (1 / 3) * x ** (-2 / 3) * spacing
gamma = unit * gamma_cell(x)
eps3 = c_pass * gamma
tunnel = 2 * spacing / bohr
total_density = (1 + K) * donors_cm3 * 1e-21  # per nm^3
debye = np.sqrt(k_mev * frozen_at / (FOUR_PI * coulomb * total_density))
field = k_mev * temperature * 1e-3 / (screening * 1e-7)
sensitivity = ((x - 0.01 * K) / x) ** (-1 / 3) - 1

print(f"shell potential rms, sampled: {rms_sampled:.2f} (e^2/kappa per length)")
print(f"shell potential rms, formula: {rms_formula:.2f} (same unit)")
print(f"direct minimum vs obstacle, max difference: {direct_error:.1e} cell units")
print(f"coarse-graining, change of free potential: {free_change:.2f} cell units")
print(f"coarse-graining, change of response: {response_change:.2f} cell units")
print(f"network activation / percolation level: {network_ratio:.3f}")
print(f"cells per box edge: {n}, samples: {samples}")
for j, xv in enumerate(x_values):
    print(f"1-K = {xv:.2f}: gamma = {gammas[j]:.2f}, mean V = {mean_level[j]:.2f}, "
          f"pass = {pass_level_x[j]:.2f} cell units")
    print(f"   fraction of cells with V = 0: {occupied[:, j].mean():.4f}")
print(f"local exponents of mean V: {local[0]:.3f}, {local[1]:.3f}")
print(f"exponent with additive shift removed: {exponent:.3f}")
print(f"mean V = {c_mean:.2f} gamma + ({shift_mean:.2f}) cell units")
print(f"pass level = {c_pass:.2f} gamma + ({shift_pass:.2f}) cell units")
print(f"cell-model C from pass level: {c_pass:.2f}, standard error {c_error:.2f}")
print(f"GaAs inputs: mass {mass} m_e, kappa {kappa}, N_D {donors_cm3:.1e} cm^-3")
print(f"compensation K: {K}, temperature: {temperature} K")
print(f"electron density: {x * donors_cm3:.2e} cm^-3")
print(f"donor spacing a: {spacing:.1f} nm")
print(f"effective Bohr radius: {bohr:.2f} nm")
print(f"effective Rydberg: {rydberg:.2f} meV")
print(f"granularity energy e^2/(kappa a): {unit:.3f} meV")
print(f"screening length R_s: {screening:.0f} nm (sample must be thicker)")
print(f"gamma: {gamma:.2f} meV")
print(f"eps3, leading law with cell-model C: {eps3:.2f} meV = {eps3 / rydberg:.2f} effective Ry")
print(f"eps3 standard error from C: {c_error * gamma:.2f} meV")
print(f"pass level of cell model at this K: {pass_level_x[1] * unit:.2f} meV")
print(f"thermal energy kT: {k_mev * temperature:.3f} meV")
print(f"tunnelling exponent 2a/Bohr radius: {tunnel:.1f}")
print(f"longer-hop limit if neighbour mismatch equals granularity energy: {unit / (k_mev * tunnel):.2f} K")
print(f"band conduction takes over above about: {rydberg / (k_mev * tunnel):.2f} K")
print(f"resistance exponent, leading law, every hop of length a: {tunnel + eps3 / (k_mev * temperature):.1f}")
print(f"ohmic limit, upper estimate kT/(e R_s): {field:.2f} V/cm")
print(f"rise of eps3 if N_A is 1 percent higher: {100 * sensitivity:.1f} percent")
print(f"impurity correlation length without intrinsic carriers (not valid for GaAs), if frozen at {frozen_at:.0f} K: {debye:.0f} nm")
print("all tests passed")
```

It prints:

```
shell potential rms, sampled: 11.17 (e^2/kappa per length)
shell potential rms, formula: 11.21 (same unit)
direct minimum vs obstacle, max difference: 2.2e-06 cell units
coarse-graining, change of free potential: 15.05 cell units
coarse-graining, change of response: 14.23 cell units
network activation / percolation level: 1.060
cells per box edge: 64, samples: 4
1-K = 0.09: gamma = 3.44, mean V = 6.03, pass = 1.31 cell units
   fraction of cells with V = 0: 0.1086
1-K = 0.03: gamma = 5.06, mean V = 10.91, pass = 3.06 cell units
   fraction of cells with V = 0: 0.0384
1-K = 0.01: gamma = 7.34, mean V = 17.69, pass = 5.65 cell units
   fraction of cells with V = 0: 0.0133
local exponents of mean V: 0.521, 0.434
exponent with additive shift removed: 0.306
mean V = 2.98 gamma + (-4.20) cell units
pass level = 1.11 gamma + (-2.52) cell units
cell-model C from pass level: 1.11, standard error 0.05
GaAs inputs: mass 0.067 m_e, kappa 12.9, N_D 2.0e+15 cm^-3
compensation K: 0.97, temperature: 3.0 K
electron density: 6.00e+13 cm^-3
donor spacing a: 79.4 nm
effective Bohr radius: 10.19 nm
effective Rydberg: 5.48 meV
granularity energy e^2/(kappa a): 1.406 meV
screening length R_s: 1031 nm (sample must be thicker)
gamma: 7.11 meV
eps3, leading law with cell-model C: 7.90 meV = 1.44 effective Ry
eps3 standard error from C: 0.38 meV
pass level of cell model at this K: 4.31 meV
thermal energy kT: 0.259 meV
tunnelling exponent 2a/Bohr radius: 15.6
longer-hop limit if neighbour mismatch equals granularity energy: 1.05 K
band conduction takes over above about: 4.08 K
resistance exponent, leading law, every hop of length a: 46.1
ohmic limit, upper estimate kT/(e R_s): 2.51 V/cm
rise of eps3 if N_A is 1 percent higher: 13.9 percent
impurity correlation length without intrinsic carriers (not valid for GaAs), if frozen at 900 K: 118 nm
all tests passed
```
